**Net heat between two resistors: zero-point terms cancel**

The program tests P = ∫ τ hf(n₁ − n₂) df, where n₁ and n₂ are the Bose occupations of the hot and cold resistors and τ = 4 Re Z₁ Re Z₂/|Z₁ + Z₂ + iX|² is the transmission of a loop with impedances Z₁, Z₂ and lossless reactance X. It evolves two coupled LC ladders from separate thermal states and splits the heat flow by the origin of the noise. At zero temperature it asserts that each part matches the one-way zero-point integral within 0.5% and that their sum is below 0.2% of it; the output shows +0.070735 and −0.070735. At unequal temperatures it asserts agreement with the Bose formula within 1%; the output shows a difference of 0.7%. It also asserts the oscillator level sums, the balance of emission and absorption, and the closed form for constant τ. For resistors at 120 mK and 60 mK the net heat is 4.54 fW, while the one-way symmetrized power reaches 1371 fW at a 96.7 GHz cutoff. The program asserts that counting this one-way power as heat would bring the cooling pad above the hot resistor's temperature; the printed value is 145.7 mK.

## Numerical check

```python
# Result under test: the net heat flow between two resistors joined in a loop is
#   P = integral df tau(f) h f (n_hot - n_cold),
#   tau = 4 Re Z1 Re Z2 / |Z1 + Z2 + i X|^2,
# although each symmetrized noise source carries h f (n + 1/2).
# n: Bose occupation, Z1, Z2: impedances, X: reactance of the lossless link.
# Independent road: exact quantum evolution of two coupled LC ladders, each of
# which acts as a resistor until waves return from its far end.
import numpy as np
from scipy.integrate import quad
from scipy.constants import h, k, e, pi


def bose(x):
    return 1.0 / np.expm1(x)


# ---------- thermal oscillator: explicit sums over number states ----------
def level_sums(x, levels=400):
    number = np.arange(levels)
    weight = np.exp(-x * number)
    weight /= weight.sum()
    lower = np.diag(np.sqrt(number[1:]), 1)      # lowering operator
    emit = np.sum(weight * np.sum(lower**2, axis=0))
    raise_sq = (lower.T**2).sum(axis=0)
    absorb = np.sum(weight * raise_sq)
    mean_half = np.sum(weight * (number + 0.5))
    return emit, absorb, mean_half


emit1, absorb1, energy1 = level_sums(0.7)
emit2, absorb2, energy2 = level_sums(1.6)
assert abs(energy1 - 0.5 / np.tanh(0.35)) < 1e-10
assert abs(energy2 - 0.5 / np.tanh(0.8)) < 1e-10
jump_net = emit1 * absorb2 - emit2 * absorb1
assert abs(jump_net - (bose(0.7) - bose(1.6))) < 1e-10

# ---------- two LC ladders, units hbar = k_B = 1, L*C = 1 per cell ----------
cells = 300
ratio = 2.0          # impedance of right ladder relative to left ladder
link_L = 3.0         # coupling inductance
cap = np.r_[np.ones(cells), np.ones(cells) / ratio]
bond_L = np.r_[np.ones(cells), link_L, ratio * np.ones(cells)]
size = 2 * cells
stiff = np.diag(1 / bond_L[:-1] + 1 / bond_L[1:])
off = -1 / bond_L[1:-1]
stiff += np.diag(off, 1) + np.diag(off, -1)
stiff /= np.sqrt(np.outer(cap, cap))
w2, modes = np.linalg.eigh(stiff)
omega = np.sqrt(w2)
halves = [slice(0, cells), slice(cells, size)]
initial = []
for part in halves:
    val, vec = np.linalg.eigh(stiff[part, part])
    initial.append((np.sqrt(val), vec))

iL, iR = cells - 1, cells
current_row = np.zeros(size)                     # link current from fluxes
current_row[iL] = 1 / np.sqrt(cap[iL]) / link_L
current_row[iR] = -1 / np.sqrt(cap[iR]) / link_L
voltage_row = np.zeros(size)                     # voltage of right terminal
voltage_row[iR] = 1 / np.sqrt(cap[iR])
gm, vm = current_row @ modes, voltage_row @ modes
times = np.linspace(200, 500, 151)


def ladder_flow(temps):
    """Time-averaged power into the right ladder, split by noise origin."""
    parts = np.zeros(2)
    for t in times:
        c, s = np.cos(omega * t), np.sin(omega * t)
        rows = np.array([gm * c, -vm * omega * s,
                         gm * s / omega, vm * c]) @ modes.T
        for j in range(2):
            freq, vec = initial[j]
            a = rows[:, halves[j]] @ vec
            temp = temps[j]
            factor = 1.0 if temp == 0 else 1 / np.tanh(freq / (2 * temp))
            parts[j] += np.sum(a[0] * a[1] * factor / (2 * freq))
            parts[j] += np.sum(a[2] * a[3] * factor * freq / 2)
    return parts / len(times)


def ladder_Z(w):
    return np.sqrt(1 - w**2 / 4) - 0.5j * w


for w in (0.2, 1.0, 1.8):
    z = ladder_Z(w)
    assert abs(z - 1 / (1j * w + 1 / (1j * w + z))) < 1e-12


def ladder_tau(w):
    z1, z2 = ladder_Z(w), ratio * ladder_Z(w)
    return 4 * z1.real * z2.real / abs(z1 + z2 + 1j * w * link_L)**2


one_way_zero = quad(lambda w: w / 2 * ladder_tau(w) / (2 * pi), 0, 2)[0]


def ladder_bose(ta, tb):
    return quad(lambda w: w * ladder_tau(w) * (bose(w / ta) - bose(w / tb))
                / (2 * pi), 0, 2)[0]


zero_parts = ladder_flow((0, 0))
assert abs(zero_parts[0] / one_way_zero - 1) < 5e-3
assert abs(zero_parts[1] / one_way_zero + 1) < 5e-3
# The ladders have finite length, so the sum is not exactly 0.
assert abs(zero_parts.sum()) < 2e-3 * one_way_zero
Ta, Tb = 0.40, 0.15
flow_hot_left = ladder_flow((Ta, Tb)).sum()
flow_hot_right = ladder_flow((Tb, Ta)).sum()
flow_equal = ladder_flow((0.3, 0.3)).sum()
flow_formula = ladder_bose(Ta, Tb)
assert abs(flow_hot_left / flow_formula - 1) < 1e-2
assert abs(flow_hot_right / flow_formula + 1) < 1e-2
assert abs(flow_equal) < 1e-2 * flow_formula

# ---------- worked example: resistors on a chip ----------
R_hot, R_cold = 300.0, 150.0          # ohm
T_hot, T_cold = 0.120, 0.060          # K
L_line = 0.1e-9                       # H
C_shunt = 3e-15                       # F, rough, across each resistor
gap = 0.20e-3 * e                     # J, rough aluminium gap
f_gap = 2 * gap / h


def tau(f, L=L_line, C=0.0):
    w = 2 * pi * f
    z1 = R_hot / (1 + 1j * w * R_hot * C)
    z2 = R_cold / (1 + 1j * w * R_cold * C)
    return 4 * z1.real * z2.real / abs(z1 + z2 + 1j * w * L)**2


unit_f = k * T_hot / h                # frequency scale for the quadrature
unit_P = (k * T_hot)**2 / h


def net_power(L=L_line, C=0.0):
    def density(x):
        diff = bose(x) - bose(x * T_hot / T_cold)
        return x * tau(x * unit_f, L, C) * diff
    return unit_P * quad(density, 0, 60, epsabs=1e-12, limit=200)[0]


def one_way(T, cutoff):
    def density(x):
        return x * tau(x * unit_f) * 0.5 / np.tanh(x * T_hot / (2 * T))
    return unit_P * quad(density, 0, cutoff / unit_f, epsabs=1e-11,
                         epsrel=1e-11, limit=200)[0]


P_net = net_power()
P_noL = net_power(L=0.0)
P_cap = net_power(C=C_shunt)
tau0 = tau(0.0)
P_closed = tau0 * pi**2 * k**2 * (T_hot**2 - T_cold**2) / (6 * h)
assert abs(P_noL / P_closed - 1) < 1e-8
cutoffs = [10e9, 30e9, f_gap]
table = [(f, one_way(T_hot, f), one_way(T_cold, f)) for f in cutoffs]
assert abs((table[-1][1] - table[-1][2]) / P_net - 1) < 1e-5
assert table[-1][1] > 5 * table[1][1]

# Cooling pad sized for the true heat, then loaded with the one-way power.
Sigma = 2e9                           # W m^-3 K^-5, rough electron-phonon value
rise = 0.003                          # K
V_pad = P_net / (Sigma * ((T_cold + rise)**5 - T_cold**5))
T_false = (table[-1][1] / (Sigma * V_pad) + T_cold**5)**0.2
assert T_false > T_hot

# Heat paths and corrections outside the ideal loop.
V_hot = 0.025e-18                     # m^3
P_phonon = Sigma * V_hot * (T_hot**5 - T_cold**5)
R_line = 30.0                         # ohm, normal-state value of each line
lorenz = pi**2 * k**2 / (3 * e**2)


def kappa_ratio(y):
    """Gapped over normal electronic heat conductivity, y = gap/(k T)."""
    val = quad(lambda u: (u + y)**2 * np.exp(-u)
               / (1 + np.exp(-u - y))**2, 0, 60)[0]
    return 6 / pi**2 * np.exp(-y) * val


assert abs(kappa_ratio(0.0) - 1) < 1e-8
grid = np.linspace(T_cold, T_hot, 401)
vals = np.array([T * kappa_ratio(gap / (k * T)) for T in grid])
P_quasi = 2 * lorenz / R_line * np.sum((vals[1:] + vals[:-1]) / 2
                                      * np.diff(grid))
length, speed = 30e-6, 1e8            # m, m/s
phase = 2 * pi * unit_f * length / speed

print("LADDER TEST (hbar = k_B = 1, L*C = 1 per cell)")
print(f"cells per ladder: {cells}; impedance ratio: {ratio:.1f}")
print(f"coupling inductance: {link_L:.1f} ladder units")
print(f"one-way zero-point integral: {one_way_zero:.6f}")
print(f"T=0, part from left noise:  {zero_parts[0]:+.6f}")
print(f"T=0, part from right noise: {zero_parts[1]:+.6f}")
print(f"T=0, sum of parts: {zero_parts.sum():+.2e}")
print(f"ladder temperatures: {Ta:.2f} and {Tb:.2f}")
print(f"evolved flow, hot left:  {flow_hot_left:+.6f}")
print(f"evolved flow, hot right: {flow_hot_right:+.6f}")
print(f"Bose formula, hot left:  {flow_formula:+.6f}")
print(f"evolved flow, both at 0.30: {flow_equal:+.2e}")
print("CHIP EXAMPLE")
print(f"hot resistor: {R_hot:.0f} ohm at {T_hot*1e3:.0f} mK")
print(f"cold resistor: {R_cold:.0f} ohm at {T_cold*1e3:.0f} mK")
print(f"line inductance: {L_line*1e9:.2f} nH")
print(f"low-frequency transmission tau: {tau0:.4f}")
print(f"thermal frequency k*T_hot/h: {unit_f/1e9:.3f} GHz")
print(f"n_hot at that frequency: {bose(1.0):.4f}")
print(f"n_cold at that frequency: {bose(T_hot/T_cold):.4f}")
print(f"net heat, closed form without inductance: {P_closed*1e15:.4f} fW")
print(f"net heat with inductance: {P_net*1e15:.4f} fW")
print(f"aluminium gap (rough): {gap/e*1e3:.2f} meV")
print(f"pair-breaking frequency: {f_gap/1e9:.1f} GHz")
for f, a, b in table:
    print(f"cutoff {f/1e9:.1f} GHz: hot->cold {a*1e15:.3f} fW, "
          f"cold->hot {b*1e15:.3f} fW, net {(a-b)*1e15:.4f} fW")
print(f"electron-phonon constant (rough): {Sigma:.1e} W/(m^3 K^5)")
print(f"pad volume for a {rise*1e3:.0f} mK rise: {V_pad*1e18:.2f} um^3")
print(f"pad temperature if one-way power were heat: {T_false*1e3:.1f} mK")
print("NEGLECTED OR SMALL EFFECTS")
print(f"inductance changes net heat by {(P_net/P_noL-1)*100:.4f} %")
print(f"shunt capacitance: {C_shunt*1e15:.1f} fF per resistor")
print(f"capacitance changes net heat by {(P_cap/P_net-1)*100:.4f} %")
print(f"line length: {length*1e6:.0f} um; wave speed: {speed:.1e} m/s")
print(f"line phase at thermal frequency: {phase:.5f} rad")
print(f"hot resistor volume: {V_hot*1e18:.3f} um^3")
print(f"hot resistor leak to 60 mK phonons: {P_phonon*1e15:.3f} fW")
print(f"normal-state resistance of each of 2 lines: {R_line:.0f} ohm")
print(f"quasiparticle heat along both lines: {P_quasi*1e15:.2e} fW")
print("success")
```

Printed output:

```
LADDER TEST (hbar = k_B = 1, L*C = 1 per cell)
cells per ladder: 300; impedance ratio: 2.0
coupling inductance: 3.0 ladder units
one-way zero-point integral: 0.070736
T=0, part from left noise:  +0.070735
T=0, part from right noise: -0.070735
T=0, sum of parts: +6.26e-09
ladder temperatures: 0.40 and 0.15
evolved flow, hot left:  +0.026577
evolved flow, hot right: -0.026575
Bose formula, hot left:  +0.026760
evolved flow, both at 0.30: +1.09e-06
CHIP EXAMPLE
hot resistor: 300 ohm at 120 mK
cold resistor: 150 ohm at 60 mK
line inductance: 0.10 nH
low-frequency transmission tau: 0.8889
thermal frequency k*T_hot/h: 2.500 GHz
n_hot at that frequency: 0.5820
n_cold at that frequency: 0.1565
net heat, closed form without inductance: 4.5429 fW
net heat with inductance: 4.5426 fW
aluminium gap (rough): 0.20 meV
pair-breaking frequency: 96.7 GHz
cutoff 10.0 GHz: hot->cold 20.440 fW, cold->hot 16.235 fW, net 4.2053 fW
cutoff 30.0 GHz: hot->cold 138.462 fW, cold->hot 133.920 fW, net 4.5423 fW
cutoff 96.7 GHz: hot->cold 1371.086 fW, cold->hot 1366.543 fW, net 4.5426 fW
electron-phonon constant (rough): 2.0e+09 W/(m^3 K^5)
pad volume for a 3 mK rise: 10.57 um^3
pad temperature if one-way power were heat: 145.7 mK
NEGLECTED OR SMALL EFFECTS
inductance changes net heat by -0.0060 %
shunt capacitance: 3.0 fF per resistor
capacitance changes net heat by -0.0032 %
line length: 30 um; wave speed: 1.0e+08 m/s
line phase at thermal frequency: 0.00471 rad
hot resistor volume: 0.025 um^3
hot resistor leak to 60 mK phonons: 1.205 fW
normal-state resistance of each of 2 lines: 30 ohm
quasiparticle heat along both lines: 1.16e-03 fW
success
```
